Coupling a Preisach Ferroelectric to a Transistor: Solve First, Commit Once

**One relay and one capacitor**

Put a ferroelectric film in series with a fixed capacitor C. Let the film be a single relay: its polarization is −P_s until the field reaches +E_c, then +P_s until the field falls to −E_c. The film has linear permittivity ε and thickness t, and its area is r times that of the capacitor. Charge per capacitor area is D, so

D = r(εE + P),  V = Et + D/C.

With P = −P_s, inserting D gives V = ET − rP_s/C, where T = t + rε/C. At V = 0 the field is E₀ = rP_s/(CT), assumed smaller than E_c. After a step to V > 0 it is

E = E₀ + V/T.

A solver does not know this yet. If it starts from the old charge, for which D/C = −E₀t, its first trial field is

E₁ = (V + E₀t)/t = E₀ + V/t.

Since T > t, this trial is too large. Suppose E < E_c ≤ E₁. The film should stay down, but a program that updates the relay at every trial flips it. Solving again with +P_s gives the field E − 2E₀. Since E > E₀ and E₀ < E_c, this lies above −E_c, so the relay stays up. The charge balance is then satisfied to rounding error, in the wrong state. A small residual cannot reveal the fault, because the fault is in the history.

The cure is to let trial fields act on a copy of the film and to keep the copy belonging to the accepted root. For this to define a reliable algorithm, the root must be unique, the solver must find it, and the answer must not depend on how a voltage ramp is divided.

**The transistor charge**

Replace the capacitor by an oxide C_ox and a long-channel p-type silicon transistor at small drain bias. A uniform metal layer, assumed to carry no net charge, joins film and oxide. Let ψ be the surface potential relative to the bulk, φ_t = kT/q with T here the temperature, x = ψ/φ_t and δ = (n_i/N_A)². For Boltzmann carriers and full ionization, Poisson's equation is

ψ″ = (qN_A/ε_s)[1 − e^(−x) + δ(e^x − 1)].

Multiply by ψ′. The left side is the derivative of ψ′²/2. Integrating from the neutral bulk, where ψ and ψ′ vanish, and using dψ = φ_t dx gives

ψ′²/2 = (qN_Aφ_t/ε_s)[e^(−x) + x − 1 + δ(e^x − x − 1)].

Fields are positive from gate to channel, so D has the sign of ψ and magnitude ε_s|ψ′|:

D(ψ) = sgn(ψ) K √[e^(−x) + x − 1 + δ(e^x − x − 1)],  K = √(2qε_sN_Aφ_t).

The square bracket has derivative 1 − e^(−x) + δ(e^x − 1), which has the sign of x. Hence D increases strictly. A finite-difference solution of Poisson's equation at ψ = −0.2, 0.4 and 1.0 V agreed with this D to a relative error of about 10⁻⁶.

Define threshold by ψ = 2φ_F, with φ_F = φ_t ln(N_A/n_i). Then δe^x = 1, and with δ negligible the bracket is x. For the example x = 0.8334/0.02585 = 32.24, so D = 0.02929 × √32.24 = 0.166 µC/cm².

The voltage drops add to

V_G − V_FB = ψ + D/C_ox + Et.

Thus E(ψ) = [V_G − V_FB − ψ − D(ψ)/C_ox]/t decreases strictly with ψ.

**A film with many relays**

A Preisach film is a population of relays with up-threshold α and down-threshold β < α. Take logistic distributions of width w about +E_c and −E_c:

S₁(E) = 1/[1 + e^(−(E−E_c)/w)],  S₂(E) = 1/[1 + e^(−(E+E_c)/w)].

The relay density is S₁′(α)S₂′(β), cut off where β ≥ α. When the field rises from a minimum b to a, without passing the previous maximum, the relays that flip are those with b < β < α < a. Relays with β < b were not reset by the fall to b. The flipped weight is

F(a,b) = ∫_b^a S₁′(α)[S₂(α) − S₂(b)] dα
= G(a) − G(b) − S₂(b)[S₁(a) − S₁(b)],

where G′ = S₁′S₂. To find G, set u = e^(E/w), A = e^(E_c/w) and B = 1/A. Then S₁ = u/(u+A), S₂ = u/(u+B), and

dG/du = Au/[(u+A)²(u+B)].

Partial fractions give

u/[(u+A)²(u+B)] = [B/(A−B)²][1/(u+A) − 1/(u+B)] + [A/(A−B)]/(u+A)².

Multiply by A, use AB = 1, and integrate. Since A/(u+A) = 1 − S₁,

G = ln[(u+A)/(u+B)]/(A−B)² − A(1 − S₁)/(A−B).

The total weight is N = −G(−∞) = A/(A−B) − 2(E_c/w)/(A−B)². Each flipped relay changes sign, so a rising branch adds 2P_sF/N to P. A fall from a to b subtracts the same amount.

The memory is therefore a list of alternating turning fields. When a rising field reaches an earlier maximum M, the gain F(M,m) cancels the loss on the fall from M to m. Both entries are erased and the older branch resumes. Falling fields do the same with minima.

The branch slopes are

rising from b: P′ = (2P_s/N) S₁′(E)[S₂(E) − S₂(b)],
falling from a: P′ = (2P_s/N) S₂′(E)[S₁(a) − S₁(E)].

The second follows from doing the α integral first. Both are nonnegative, and both vanish at the start of a branch. P is thus continuous and nondecreasing in the trial field, but its slope jumps at reversals and at erased turning points.

**One root, with a bracket known in advance**

For a frozen, committed history define

R(ψ) = r[εE(ψ) + P(E(ψ); history)] − D(ψ).

Writing D′ for dD/dψ and using dE/dψ = −(1 + D′/C_ox)/t,

dR/dψ = −r(ε + P′)(1 + D′/C_ox)/t − D′ < 0.

There is at most one root. The proof uses P′ ≥ 0, which the nonnegative relay density guarantees. A film model with a branch of negative total slope ε + P′ could have several roots.

A bracket proves existence. Let V′ = V_G − V_FB. For y ≥ 2, e^y − y − 1 ≥ e^y/4: it holds at y = 2, and the left side grows faster thereafter. For x ≥ 2 this gives D ≥ (K/2)√δ e^(x/2). Because √δ = e^(−φ_F/φ_t), D is at least rP_s when

x ≥ X₊ = max[2, 2φ_F/φ_t + 2 ln(2rP_s/K)].

Take the upper end ψ₊ = max(V′, φ_tX₊). There D > 0 and V′ ≤ ψ₊, so E < 0. Since rP ≤ rP_s ≤ D, R is negative. In accumulation the term e^(−x) does the same work without δ. The lower end is

ψ₋ = min(V′, −φ_tX₋),  X₋ = max[2, 2 ln(2rP_s/K)].

There E > 0 and D ≤ −rP_s, so R is positive. In the example 2 ln(2 × 0.05 × 20/0.02929) = 8.45. Apart from V′, the ends are −0.22 V and (32.24 + 8.45) × 0.02585 = 1.05 V.

**The step**

For each new gate voltage:

1. Form the bracket and choose a starting ψ inside it, for instance the previous one.
2. Compute D and E, apply E to a copy of the committed history, and evaluate R and its slope.
3. If |R/R′| is below 10⁻¹² V, accept ψ. Otherwise replace the bracket end at which R has the same sign.
4. Propose the Newton point ψ − R/R′. If it leaves the bracket, or if the move exceeds half the previous one, use the midpoint. Return to 2.
5. After acceptance, make the copy belonging to the accepted ψ the committed history.

Steps 2 to 4 converge in exact arithmetic. If midpoints are used without end, the bracket shrinks to zero. If not, the moves eventually halve every time, so R/R′ tends to zero. R′ is bounded on the bracket, so R tends to zero too, and |R′| ≥ rε/t then forces ψ to the root.

The safeguard matters in practice. From each of ten committed states, at −5, −4, …, +4 V, the solver was sent to each of those ten voltages. It needed at most 17 evaluations. Plain Newton from the same starts failed in 19 of the 100 cases, either by leaving |ψ| ≤ 10 V or by not converging in 60 iterations.

**Why the ramp may be cut anywhere**

Written in terms of the field, the voltage sum is

V′ = Et + D/C_ox + ψ(D),  D = r[εE + P(E)].

Every term is nondecreasing in E and the first is strictly increasing. A rising gate voltage therefore gives a rising film field. An intermediate field on a monotone path is absorbed by the next one and leaves no turning point, so one large step and many small ones end in the same state.

The same relation carries return-point memory to the gate: when the voltage returns to an earlier turning value, so does the field, and the inner loop is erased. In a test from the programmed state, the path −0.5, 1.5, 0.2, 0.9, −0.5 V restored P to within 10⁻⁸ µC/cm².

This freedom has a condition. The waveform must be monotone between committed voltages; a peak that is stepped over is lost. It also rests on rate independence, since a film with switching delay needs a resolved time axis.

**What premature commits cost**

The example has a 10 nm film with relative permittivity 30, P_s = 20 µC/cm², E_c = 1 MV/cm and w = 0.25 MV/cm. The transistor has 5 nm of SiO₂, N_A = 10¹⁷ cm⁻³ and C_ox = 0.6906 µF/cm². Further, r = 0.05, V_FB = −0.9 V and the temperature is 300 K. Across 10 nm, 1 MV/cm is 1 V, so t = 1 V per MV/cm.

Start erased at −5 V, where ψ = −0.1943 V and D = −1.2530 µC/cm², and step to 1.5 V. The first trial field from the old ψ is

E₁ = 1.5 + 0.9 + 0.1943 + 1.2530/0.6906 = 4.41 MV/cm.

The correct final field is 1.06 MV/cm. The excess is (Δψ + ΔD/C_ox)/t, which is positive for every rising step started from the old ψ.

To measure the damage, all trial fields of the correct solver were written into the history and the balance was solved again at 1.5 V. The polarization became 17.5 µC/cm² instead of 2.70. With a starting guess of 1 V, the same faulty procedure returned 2.7013 µC/cm², the correct value to all printed digits. Trial fields are harmless if they stay between the previous minimum, −2.09 MV/cm, and the final field, because the final rise then erases them. That is what happens here: the trials start at 0.30 MV/cm and none exceeds the final field. A lucky guess can thus hide the fault.

Smaller steps reduced the error in the two ramps tried but did not remove it. With premature commits, 13 steps of 0.5 V ended at 7.17 µC/cm² and 65 steps of 0.1 V at 4.37. With one commit per converged step, 300 steps and a single step differed by about 10⁻¹⁰ µC/cm².

As an independent check, 600 × 600 explicit relays were coupled to the same transistor and solved by bisection along −5, 4, −5, 2, −1, 1.5, 3 V. Their polarization differed from the closed formula by at most 0.05 µC/cm², against 0.07 µC/cm² carried by one row of relays.

**The memory window**

Sweep up from the erased state and down from the programmed one. At threshold both sweeps have the same ψ, hence the same D and oxide voltage. Subtracting the voltage sums leaves

V_up − V_down = t(E_up − E_down).

The film charge at threshold is D/r = 0.1663/0.05 = 3.3 µC/cm². A fully saturated film reaches it at 1.017 MV/cm rising and −0.858 MV/cm falling, which gives a limit of 1.874 V. Drives of −5 and +4 V give thresholds of 1.185 and −0.674 V, a window of 1.86 V or 1860 mV. The shortfall comes from incomplete saturation: with ±12 V drives, which would break down a real film and serve only as a numerical check, the window met the limit to within 1 µV.

Two limits restrict the design. As r becomes small, D/r exceeds P_s (here below r = 0.0083), and the linear dielectric must supply the rest. Both threshold fields then approach (D/r − P_s)/ε, and the window closes: the saturated window is still 1.4 V at r = 0.0083, 0.45 V at r = 0.007 and below 0.01 V at r = 0.006. At r = 1, full polarization would put 20 µC/cm² on the oxide, whose permittivity is C_ox × 5 nm = 0.345 µC/cm² per MV/cm. That is 58 MV/cm, far beyond breakdown, so a directly stacked film cannot switch fully in this charge-free model.

**Hold and read**

Back at V_G = 0 the programmed film feels

E = 0.9 − 0.9679 − 0.4332/0.6906 = −0.695 MV/cm,

and its polarization falls from 19.4 to 10.5 µC/cm². The erased film feels +0.927 MV/cm, close to E_c, and goes from −19.5 to −2.7. The silicon still separates the states. At a 0.5 V read, ψ is 0.975 V when programmed and 0.288 V when erased.

With a mobility of 300 cm²/Vs, unit width-to-length ratio and 50 mV on the drain, the programmed sheet of 1.97 × 10¹² electrons/cm² carries 4.7 µA. The surface electron densities differ by a factor of about 3 × 10¹¹. This is not a predicted current ratio: the current follows the electron sheet, not the surface density, and junction leakage is absent from the model.

Reading acts differently on the two states. The programmed film was falling when it stopped at 0 V, so the read pulse is an inner loop that closes. The erased film was rising, so the first read carries it further and raises its held polarization by 1.9 µC/cm². Later identical reads add nothing in this rate-independent model.

**Against a real device**

The film values are rough ones for hafnium-zirconium oxide capacitors. The 5 nm oxide is thick for a modern logic gate and was chosen to limit tunnelling. If the polarization keeps pace with the gate, peak fields are 3.6 MV/cm in the oxide and 2.1 MV/cm in the film, below rough breakdown values of 10 and 4. If the gate jumps between −5 and +4 V before the polarization can respond, the film briefly sees about 5.4 MV/cm, so these drives must be ramped slowly enough for the film to follow.

The weakest assumption is the uncharged metal layer. A constant film leakage of 10⁻⁹ A/cm², an assumed value, would supply a tenth of the held charge in about 870 s. That tenth is 0.043 µC/cm², or 0.87 µC/cm² of film area. Since ε = 0.345 × 30/3.9 = 2.66 µC/cm² per MV/cm and P′ ≥ 0, it shifts each threshold on a fixed film branch by at most 0.33 V. The hold fields of the two states have opposite signs, so leakage charges the metal oppositely and moves the two thresholds towards each other. If each state gains this much charge, the window shrinks by at most 0.66 V. The computed loss is only about 0.04 V, because the film branches are steep at both thresholds. A long hold is worse: if leakage runs until the film field is zero, V′ = ψ + D/C_ox alone fixes ψ, and at the hold voltage the silicon can no longer tell the states apart. The charge needed is 0.3 to 0.4 µC/cm², about two hours of the assumed leakage if it stayed constant, and the window left afterwards is only about 0.03 V. Oxide tunnelling is far slower. A simple barrier formula at the initial rate gives about 0.05 µC/cm² in ten years for an oxide tunnelling mass of 0.42; counting escape from the inversion-layer subbands gives about 0.03. The result depends exponentially on the barrier and the tunnelling mass. A mass of 0.35 raises the initial rate about a hundredfold, enough to drain the held charge within ten years, and a mass of 0.5 lowers it about as much. Leakage through oxide defects is left out.

Switching delay matters too. If fast sweeps raised E_c by 10%, the simple estimate 0.2E_c t gives 0.2 V of extra window. Solving with the same drives gives 0.18 V at fixed w and 0.16 V if w scales with E_c.

Errors in the silicon model largely cancel from the window. Fermi statistics shift the band bending by 0.02 to 0.03 V at the drive extremes. Quantum confinement is larger. A triangular well with half the surface field puts the lowest level at 0.12 eV when programmed and 0.18 eV when erased. These estimates are low, because the field is stronger close to the oxide. A self-consistent well puts the levels near 0.18 and 0.25 eV. Taking the triangular-well values from the two drives shrinks the window by about 8 mV, and taking the self-consistent ones shrinks it by about 12 mV. At threshold the level is 0.05 eV, and raising the threshold ψ by that amount changes the window by −0.9 mV. Heating the silicon to 358 K with the film held unchanged leaves the window at 1.86 V. The temperature dependence of the film and charge trapped at interfaces are not sized here. The remaining values are in the numerical output.

Table of computed values

```
Film: t 10.0 nm, eps 30.0, Ps 20.0 uC/cm2
Film: Ec 1.0 MV/cm, logistic width 0.25 MV/cm
Oxide: t 5.0 nm, eps 3.9, C 0.6906 uF/cm2
Silicon: N_A 1.0e+17 cm-3, n_i 1.0e+10 cm-3, 300 K
Area ratio 0.05, flat-band voltage -0.9 V
phi_t 0.02585 V, K 0.02929 uC/cm2
Threshold psi 0.8334 V, D 0.1663 uC/cm2
Poisson check, largest relative error 1.1e-06
Relay check, largest P error 0.051 uC/cm2
State: V_G (V), psi (V), E (MV/cm), P, D (uC/cm2)
 programmed: 4.0, 1.0268, 2.0677, 19.447, 1.2470
 erased: -5.0, -0.1943, -2.0914, -19.504, -1.2530
 programmed, hold: 0.0, 0.9679, -0.6953, 10.512, 0.4332
 erased, hold: 0.0, -0.0120, 0.9270, -2.670, -0.0104
 programmed, read: 0.5, 0.9753, -0.2835, 10.536, 0.4891
 erased, read: 0.5, 0.2883, 0.9766, -0.727, 0.0933
First-read change of held P, programmed -0.0000 uC/cm2
First-read change of held P, erased 1.9379 uC/cm2
Read electron sheet, programmed 1.965e+12 cm-2
Read current 4.72 uA (W/L 1, 300 cm2/Vs, 0.05 V)
Surface electron density ratio on/off 3.47e+11
Threshold on up sweep 1.1853 V, down sweep -0.6743 V
Memory window 1.8596 V = 1860 mV
Saturated film fields 1.0167, -0.8575 MV/cm
Saturated window limit 1.8743 V
Step from -5.0 V to 1.5 V, correct P 2.7013 uC/cm2
Correct root psi 0.9364 V, E 1.0635 MV/cm
Same ramp in 300 steps, P difference 8.6e-11 uC/cm2
Premature commit, guess = old psi: P 17.4547 uC/cm2
Premature commit, guess = 1 V: P 2.7013 uC/cm2
First trial field from old psi 4.409 MV/cm
Premature commits, 13 equal steps: P 7.1675 uC/cm2
Premature commits, 65 equal steps: P 4.3702 uC/cm2
Safeguarded solver, most evaluations 17 in 100 cases
Plain Newton failures within 60 iterations 19 of 100
Oxide field at program 3.61, erase -3.63 MV/cm (breakdown rough 10)
Largest film field 2.09 MV/cm (breakdown rough 4)
Oxide tunnelling at program 7.5e-14 A/cm2
Oxide tunnelling loss, 10-year hold 4.5e-02 uC/cm2
Film leak 1e-09 A/cm2 shifts 10% of held D in 866 s
Degeneracy shift: program 0.021 V, erase 0.030 V
Confinement level: program 0.124 eV, erase 0.183 eV
Confinement at threshold 0.051 eV
Window change from that shift -0.9 mV
Window at 358 K, film unchanged 1.8603 V
Window change if Ec rises 10%, estimate 0.20 V
```
